# Pressure, Relaxation and the Formation Volume of Schottky Defects

**Q.** I have a ceramic in which the lattice relaxes inward around vacancies. A Schottky defect is a set of vacancies, so making one shrinks the crystal. Pressure favours whatever takes less volume, so it should raise the Schottky concentration. Is anything wrong with that?

**A.** The principle is sound, but you have applied it to part of the system. Where are the ions that used to sit on the vacant sites?

**Q.** They have gone to the surface, I suppose.

**A.** To a surface, a grain boundary or a dislocation. They are still part of the solid and still take up room against the pressure. Let us count them. Take a perfect crystal of $N$ formula units under hydrostatic pressure $P$ at temperature $T$. Afterwards there is a crystal with the same $N$ lattice cells but one formula unit missing, and that unit sits at a surface kink. Adding a unit at a kink recreates the kink one place further on, so the surface free energy does not change and the added unit counts as bulk crystal. The free enthalpy of formation is

$$\Delta G(P)=G_{\rm def}(P)+g(P)-G_{\rm perf}(P),$$

where $g=G_{\rm perf}/N$. I leave out the entropy of choosing which sites are vacant and bring it in when we count concentrations.

**Q.** And the formation volume is the pressure derivative?

**A.** Yes. For each crystal, $G(P)=\min_{V,q}[F(V,q)+PV]$, where $F$ is the Helmholtz free energy and $q$ stands for the internal relaxations. At the minimum the derivatives with respect to $V$ and $q$ vanish, so the changes of $V$ and $q$ with pressure contribute nothing at first order. What remains is the explicit dependence on $P$, so $(\partial G/\partial P)_T=V$. Applied to the three terms, this gives

$$v_f=\left(\frac{\partial\Delta G}{\partial P}\right)_T=\underbrace{V_{\rm def}-V_{\rm perf}}_{v_{\rm rel}}+\Omega ,$$

where $\Omega=V_{\rm perf}/N$ is the volume per formula unit. The relaxation volume $v_{\rm rel}$ is the change in outer volume at a fixed number of lattice cells, summed over the whole set of vacancies.

A useful limit is a lattice that does not relax at all. The holes inside leave the outer volume unchanged, while the displaced unit adds $\Omega$ outside, so $v_f=\Omega$. Inward relaxation subtracts from that starting value:

$$v_{\rm rel}>-\Omega\ \Rightarrow\ v_f>0,\qquad v_{\rm rel}<-\Omega\ \Rightarrow\ v_f<0 .$$

Pressure suppresses the defects in the first case and favours them in the second. Your conclusion needs an inward relaxation larger than a whole formula unit.

**Q.** Can I at least assume that vacancies relax inward?

**A.** Not in general. Remove a cation, and the neighbouring anions lose an attracting partner while still repelling each other, so the Coulomb forces push that shell outward. Other shells and short-range forces also contribute, and the net sign has to be calculated or measured for each material.

**Q.** The formula looks like bookkeeping. Does it survive in a crystal whose atoms really move?

**A.** Here is a mechanical test case, not a model of an ionic material. Atoms M and X alternate in layers on an fcc lattice, with energy

$$E=\sum_i\left[\sum_{j\ne i}A\,e^{-p(r_{ij}-1)}w_{ij}-\Big(\sum_{j\neq i}\xi_{ij}^2e^{-2q(r_{ij}-1)}w_{ij}\Big)^{1/2}\right].$$

Lengths are in a model unit $r_0$ and energies in a model unit $e_0$. The parameters are $A=0.07$, $p=11$, $q=2.3$, with $\xi=1$ for like and $1.05$ for unlike neighbours. The factor $w$ falls smoothly from 1 to 0 between $r=1.45$ and $1.65$. I took a periodic cell of 256 sites, removed one M and one X, and relaxed all atoms and the three cell edges without thermal motion, so that $G$ is the enthalpy.

The mean distance of the twelve nearest neighbours from the vacancies fell by 0.66%, so the relaxation is inward. At zero pressure

$$\Omega=1.4456\,r_0^3,\quad v_{\rm rel}=-0.2989\,r_0^3,\quad \Omega+v_{\rm rel}=1.1467\,r_0^3 .$$

Separately, I relaxed both crystals at small positive and negative pressures and took the slope of the formation enthalpy. It was $1.1467\,r_0^3$, positive despite the inward relaxation. The ratio $v_{\rm rel}/\Omega$ is $-0.207$ and shifts by 0.0003 between 256 and 500 sites.

**Q.** People also obtain relaxation volumes from the stress in a fixed cell. Is that the same quantity?

**A.** It is the same $v_{\rm rel}$, and it still lacks $\Omega$. Hold the defective crystal at the volume $V$ of the perfect one, and let its mean pressure be $p_c$. When released to zero pressure, it changes volume by approximately

$$v_{\rm rel}\simeq\frac{p_cV}{B},$$

where $B$ is the bulk modulus. This uses linear elasticity, nearly isotropic compression, and vacancies dilute enough to leave $B$ unchanged. A negative $p_c$ means the crystal pulls inward on its frame. In the test crystal $p_c=-0.01841$ and $B=11.535$, both in $e_0/r_0^3$, and $V=128\,\Omega$ because 256 sites hold 128 formula units. The estimate is $-0.295\,r_0^3$, about 1% smaller in magnitude than the directly relaxed value. The layered crystal is about a quarter less compressible along the layer normal than in the plane, so the formula works here mainly because the clamped stress is nearly hydrostatic. With the separate compliances the linear estimate is about 2% smaller than the relaxed value.

**Q.** Then is there any situation in which $v_{\rm rel}$ alone is the right volume?

**A.** Yes, when the removed atoms enter a reservoir whose chemical potential $\mu$ does not change with the pressure on the solid. The formation free enthalpy is then $G_{\rm def}-G_{\rm perf}+\mu$, and its derivative at fixed $\mu$ is $V_{\rm def}-V_{\rm perf}=v_{\rm rel}$. In the test crystal this slope is $-0.2989\,r_0^3$.

Oxygen loss to a gas at fixed oxygen activity is such a case, provided the load on the solid is mechanical and does not compress the gas. There $v_{\rm rel}$ must include the volume effect of the electrons left behind. Your argument fits that reaction if this total is negative. The Schottky reaction keeps the atoms in the solid.

If the removed material instead ends up in another phase under the same pressure as the crystal, the volume to add is its volume in that phase. If BaO left BaTiO$_3$ and formed a separate solid, its volume in that solid would replace $\Omega$, and $v_{\rm rel}$ would be that of one Ba and one oxygen vacancy.

**Q.** My samples are often films under in-plane stress, with a free top surface. Does $\Omega$ still win?

**A.** There it drops out at first order. Let the in-plane stress be $\sigma$, positive in tension, with no traction on the top face. Write $\varepsilon_x,\varepsilon_y$ for strains relative to the unstressed perfect film of volume $V_0$. At fixed load the potential to minimize is

$$G=F-V_0\,\sigma(\varepsilon_x+\varepsilon_y),\qquad \frac{\partial G}{\partial\sigma}=-V_0(\varepsilon_x+\varepsilon_y),$$

by the same stationarity argument. The displaced unit joins the top face with the same strain as the film, and no load acts on that face. It therefore adds its Helmholtz free energy $f=F_{\rm perf}/N$, and

$$\frac{\partial\Delta G}{\partial\sigma}=-V_0\left[(\varepsilon_x+\varepsilon_y)_{\rm def}-(\varepsilon_x+\varepsilon_y)_{\rm perf}\right]+\frac{df}{d\sigma}.$$

At $\sigma=0$ the perfect film has no strain, so its strain term vanishes. There $f$ is also at its minimum with respect to strain, so $df/d\sigma=0$. With $\lambda_i=V_0\,\varepsilon_{i,\rm def}$ evaluated at zero stress,

$$\left.\frac{\partial\Delta G}{\partial\sigma}\right|_0=-(\lambda_x+\lambda_y)=-\tfrac23v_{\rm rel}\quad\text{(isotropic relaxation)}.$$

The last form holds because each of the three directions then carries $v_{\rm rel}/3$. The 256-site test crystal gives $0.1595\,r_0^3$ both from the slope of the formation energy with stress and from $-(\lambda_x+\lambda_y)$. This value is converged only to about 0.003: $-(\lambda_x+\lambda_y)$ rises to 0.161 at 500 sites and 0.162 at 864. This differs from $-\tfrac23v_{\rm rel}=0.199\,r_0^3$ because the layered crystal does not relax isotropically. The program uses $G_{\rm perf}/N$ in place of $f$; the two differ only at order $\sigma^2$, which does not affect the slope at zero stress.

For compression $\sigma<0$, and for inward relaxation $v_{\rm rel}<0$. The first-order change $-\tfrac23\sigma v_{\rm rel}$ is then negative, so the film does favour Schottky defects. The difference from hydrostatic pressure is that the displaced unit emerges on a face that nothing pushes against.

**Q.** What if it emerges on a loaded face instead?

**A.** Then it must move the load. On a face with normal stress $\sigma_{nn}$, this adds $-\sigma_{nn}\Omega$ to $\Delta G$. Under hydrostatic pressure $\sigma_{nn}=-P$, and the term becomes the $P\Omega$ we found before. In a non-hydrostatic solid, differently loaded faces therefore favour different vacancy concentrations, and it matters which face acts as the source.

**Q.** How do I turn $v_f$ into a concentration? My material is a perovskite, ABO$_3$.

**A.** Displace $n$ complete units from a crystal that had $N$. There are now $N+n$ cells, with $n$ vacancies on each cation sublattice and $3n$ on the oxygen sublattice. The number of arrangements is

$$W=\binom{N+n}{n}^{2}\binom{3(N+n)}{3n}.$$

For large numbers, $\ln\binom{M}{m}\simeq M\ln M-m\ln m-(M-m)\ln(M-m)$. On a cation sublattice $M=N+n$, $m=n$, and $M-m=N$ stays fixed. The derivative with respect to $n$ is therefore $(\ln M+1)-(\ln m+1)=-\ln x$, where $x=n/(N+n)$ is the vacant fraction. On the oxygen sublattice $M$ and $m$ both grow by 3 per displaced unit, which gives $-3\ln x_{\rm O}$. Minimizing $n\Delta G-kT\ln W$ yields

$$\Delta G+kT(2\ln x+3\ln x_{\rm O})=0
\quad\Rightarrow\quad x^2x_{\rm O}^3=K=e^{-\Delta G/kT}.$$

This treats the vacancies as independent. In a pure crystal that exchanges no oxygen with a surrounding gas, $x_{\rm O}=x$, so $x=K^{1/5}$. If $v_f$ is nearly constant over the pressure range,

$$\frac{x(P)}{x(0)}=\exp\left(-\frac{Pv_f}{5kT}\right).$$

**Q.** Let us put in numbers for something like barium titanate.

**A.** I use rough values for its high-temperature regime: a cubic cell edge of 0.40 nm, 1500 K and 1 GPa. I also choose $v_{\rm rel}=-0.3\,\Omega$ for the full set of five vacancies and a formation free enthalpy $\Delta G(0)$ of 12 eV per set. These two are round parameters, not properties of BaTiO$_3$. Then

$$\Omega=(0.40\ {\rm nm})^3=0.0640\ {\rm nm^3},\qquad
v_f=0.7\,\Omega=0.0448\ {\rm nm^3}.$$

Since $1\ {\rm GPa\,nm^3}=6.24$ eV, $Pv_f=0.280$ eV, while $kT=0.1293$ eV. Hence

$$\frac{K(P)}{K(0)}=e^{-0.280/0.1293}=0.115,\qquad
\frac{x(P)}{x(0)}=0.115^{1/5}=0.65 .$$

Pressure removes about a third of the vacancies.

**Q.** And my original argument?

**A.** It would use $Pv_{\rm rel}=-0.120$ eV. That gives a factor of 2.53 for $K$ and 1.20 for $x$: a rise of 20% in place of a fall of 35%. With everything else fixed, the correct factor for $x$ depends on the relaxation as follows.

| $v_{\rm rel}/\Omega$ | $x(P)/x(0)$ |
|---:|---:|
| 0 | 0.54 |
| −0.3 | 0.65 |
| −0.6 | 0.78 |
| −1.0 | 1.00 |
| −1.2 | 1.13 |

Stronger inward relaxation weakens the suppression, and the sign changes at $-\Omega$.

For a film with the same parameters, $\sigma=-1$ GPa and a free top face, the change in $\Delta G$ is

$$-\tfrac23(-1\ {\rm GPa})(-0.0192\ {\rm nm^3})=-0.080\ {\rm eV}.$$

To first order in the stress, this multiplies $K$ by 1.86. The same material under the same magnitude of compressive stress thus responds in opposite directions in the two geometries.

**Q.** Real barium titanate contains impurities. Does the factor of one fifth survive?

**A.** Usually not, and the change can be large. The pure-crystal result is $x=8.6\times10^{-9}$ at zero pressure. Even a trace of charged impurity exceeds that. So can the oxygen vacancies that form when the hot oxide loses oxygen to the gas, with electrons balancing their charge; $x_{\rm O}=x$ then fails even without impurities. Suppose there are $A_c$ singly charged acceptors per formula unit on the Ti sites. Oxygen vacancies carry effective charge $+2$, Ba vacancies $-2$ and Ti vacancies $-4$, so without electronic carriers neutrality requires

$$2(3x_{\rm O})=2x+4x+A_c\quad\Rightarrow\quad x_{\rm O}=x+\frac{A_c}{6}.$$

The two cation fractions remain equal because whole formula units are moved. When acceptors dominate, $x_{\rm O}\simeq A_c/6$ is fixed and $x=(K/x_{\rm O}^3)^{1/2}$. The cation vacancies then follow $\exp(-Pv_f/2kT)$, while the oxygen vacancies barely respond. For $A_c=10^{-3}$, $x_{\rm O}=1.67\times10^{-4}$, and 1 GPa multiplies the cation vacancy fraction by $\sqrt{0.115}=0.34$ instead of 0.65. If donors fixed the cation vacancies instead, the same product law would give $x_{\rm O}\propto\exp(-Pv_f/3kT)$.

**Q.** How far should I trust these numbers for a real sample?

**A.** Trust the sign criterion within its conditions, and treat the factors as estimates. The temperature is in the range used for sintering, but 1 GPa is far above ordinary hot-pressing loads. At 0.1 GPa the exponent is ten times smaller, and the pure-crystal fraction falls by only about 4%. A film at 1500 K may relieve a stress of 1 GPa through dislocations or creep, so the film estimate holds only while the stress is maintained. In the doped example the equilibrium cation fraction is only of order $10^{-15}$ for the chosen $\Delta G(0)$, so a real Ba/Ti imbalance could easily outweigh it. The model also assumes that the sample exchanges complete formula units with its surfaces and boundaries. If cation diffusion is too slow for that, the vacancy number is frozen and these equilibrium factors do not apply.

**Q.** Do compression, thermal expansion or vacancy pairing change the picture?

**A.** The compression and thermal expansion of $\Omega$ do not change the sign of $v_f$ in this example. With a rough bulk modulus of 150 GPa, $\Omega(P)\simeq\Omega(1-P/B)$. Integrating over pressure gives a correction $-\Omega P^2/(2B)=-0.0013$ eV. The relaxation volume also changes with pressure. This estimate leaves that out, although it may contribute more than the compression of $\Omega$. If the rounded edge of 0.40 nm is read as a room-temperature value, a rough linear expansion coefficient of $10^{-5}\ {\rm K^{-1}}$ over 1200 K raises $P\Omega$ by 0.014 eV. That is about 5% of $Pv_f$ at fixed $v_{\rm rel}$, or a rise of 3.6% in $Pv_f$ if $v_{\rm rel}$ stays at $-0.3\,\Omega$. In the film, the displaced unit stores the elastic energy $\Omega\sigma^2/M$, where $M=3B(1-2\nu)/(1-\nu)$ is the biaxial modulus of an isotropic solid. With a rough Poisson ratio $\nu=0.3$ this is about 0.0016 eV, small beside the 0.080 eV effect. The vacancies also change the stiffness of the film. This adds another term of order $\sigma^2$, which is not estimated here and may be several times larger than the stored energy of the unit.

Pairing is less certain. For a Ti vacancy and an oxygen vacancy 0.2 nm apart, a rough relative permittivity of 130 gives a Coulomb attraction of about 0.44 eV. Each Ti site has six oxygen neighbours, so the weight of a bound pair relative to an isolated Ti vacancy is $6x_{\rm O}e^{0.44/0.1293}$. In the doped case this leaves about 3% of the Ti vacancies paired. The weight depends exponentially on the binding: half the permittivity would pair about half of them. Since a bulk permittivity is doubtful at atomic distance, this estimate does not show that pairing is rare.

**Q.** So when someone quotes a negative defect volume, I should first ask where the atoms went.

**A.** Yes, and then what pressure acts there. If they joined the same solid under hydrostatic pressure, add $\Omega$ before deciding the sign. If they went to a reservoir at fixed chemical potential, do not. If they went to a free face of a stressed film, use the in-plane relaxation. The numerical output below gives the values for all three cases.

## Numbers as computed

```
MODEL CRYSTAL MX (256 sites, one MX unit removed)
unit volume Omega            1.44561 r0^3
relaxation volume v_rel      -0.29891 r0^3
Omega + v_rel                1.14670 r0^3
d(formation enthalpy)/dP     1.14672 r0^3
same, fixed reservoir        -0.29889 r0^3
mean neighbour shift         -0.664 %
v_rel/Omega, 108 sites      -0.2073
v_rel/Omega, 256 sites      -0.2068
v_rel/Omega, 500 sites      -0.2064
shift 256 to 500 sites       0.0003 Omega
bulk modulus                 11.535 e0/r0^3
clamped-cell pressure        -0.01841 e0/r0^3
v_rel from clamped stress    -0.29525 r0^3
film: d(Delta G)/d(stress)   0.15947 r0^3
film: -(lambda_x+lambda_y)   0.15948 r0^3
COUNTING TEST (Delta G raised by 2 kT)
vacancy ratio, pure          0.6703
cation vacancy ratio, doped  0.3739
EXAMPLE (rough BaTiO3 regime)
cell edge                    0.40 nm
temperature                  1500 K
kT                           0.1293 eV
pressure                     1.0 GPa
chosen energy per set        12.0 eV
Omega                        0.0640 nm^3
v_rel (chosen -0.3 Omega)    -0.0192 nm^3
v_f                          0.0448 nm^3
P v_f                        0.2796 eV
P v_rel (mistaken work)      -0.1198 eV
K factor, correct            0.1150
K factor, mistaken           2.5272
site fraction x at P=0, pure 8.637e-09
x factor, correct            0.6488
x factor, mistaken           1.2037
x factor, v_rel= 0.0 Omega   0.5390
x factor, v_rel=-0.6 Omega   0.7810
x factor, v_rel=-1.0 Omega   1.0000
x factor, v_rel=-1.2 Omega   1.1316
film stress                  -1.0 GPa
film change of Delta G       -0.0799 eV
film K factor                1.8553
NEGLECTED EFFECTS
bulk modulus (rough)         150 GPa
compression of Omega         -0.00133 eV
thermal expansion of Omega   0.01438 eV
film unit elastic energy     0.00155 eV
acceptors per formula unit   1.0e-03
doped x_O                    1.667e-04
doped cation x at P=0        3.222e-15
doped cation x factor        0.3390
relative permittivity, rough 130
V_Ti-V_O binding, crude      0.443 eV
bound share of V_Ti, crude   2.99 %
```
